# Maximum Steady Domain-Wall Speed with Dynamic Width Contraction: test program

```python
"""
Result under test: the fastest steady domain wall of a local biaxial ferromagnet,
    v_max = 2 gamma sqrt(A) [sqrt(K + Kp) - sqrt(K)] / Ms,
is reached at a field below the breakdown field alpha*Kp/Ms.
Symbols: A exchange stiffness, K easy-axis constant, Kp hard-axis constant (K_perp),
Ms magnetization, gamma gyromagnetic ratio in rad/(s T), alpha damping,
m = (m1, m2, m3) with 3 the easy axis and 2 the hard axis,
phi azimuth of the wall from axis 1, width Delta in m3 = -tanh((x - v t)/Delta).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar


def wall_width(phi, A, K, Kp):
    return np.sqrt(A / (K + Kp * np.sin(phi) ** 2))


def wall_speed(phi, A, K, Kp, Ms, gamma):
    return gamma * Kp * wall_width(phi, A, K, Kp) * np.sin(2 * phi) / Ms


def top_speed(A, K, Kp, Ms, gamma):
    return 2 * gamma * np.sqrt(A) * (np.sqrt(K + Kp) - np.sqrt(K)) / Ms


# ---- 1. Vector equation of motion evaluated on the moving profile ----
def largest_residual(frozen_width):
    A, K, Kp, Ms, gamma, alpha, phi = 1.3, 0.7, 1.9, 1.1, 0.9, 0.15, 0.4
    width = np.sqrt(A / K) if frozen_width else wall_width(phi, A, K, Kp)
    speed = gamma * Kp * width * np.sin(2 * phi) / Ms
    field = alpha * Kp * np.sin(2 * phi) / Ms
    x, t = sp.symbols("x t", real=True)
    arg = (x - speed * t) / width
    m = sp.Matrix([np.cos(phi) / sp.cosh(arg), np.sin(phi) / sp.cosh(arg),
                   -sp.tanh(arg)])
    b = 2 * A / Ms * m.diff(x, 2)
    b += sp.Matrix([0, -2 * Kp * m[1] / Ms, 2 * K * m[2] / Ms + field])
    m_t = m.diff(t)
    residual = m_t + gamma * m.cross(b) - alpha * m.cross(m_t)
    f = sp.lambdify((x, t), list(residual), "numpy")
    return max(np.max(np.abs(c)) for c in f(np.linspace(-4, 4, 41), 0.3))


res_true = largest_residual(False)
res_frozen = largest_residual(True)
assert res_true < 1e-12
assert res_frozen > 1e-2

# ---- 2. Numerical maximum over the tilt angle ----
for kappa in (0.05, 1.0, 5.0, 40.0):
    best = minimize_scalar(lambda p: -wall_speed(p, 1.0, 1.0, kappa, 1.0, 1.0),
                           bounds=(0.0, np.pi / 2), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(-best.fun / top_speed(1.0, 1.0, kappa, 1.0, 1.0) - 1) < 1e-9
    assert abs(np.tan(best.x) - (1 + kappa) ** -0.25) < 1e-5
    assert abs(wall_width(best.x, 1, 1, kappa) - (1 + kappa) ** -0.25) < 1e-5
    assert best.x < np.pi / 4

# ---- 3. Direct time integration from a wall at rest ----
# Units: length sqrt(A/K), field 2K/Ms, time Ms/(2 gamma K).
sim_kappa, sim_alpha = 5.0, 0.25
h_break = sim_alpha * sim_kappa / 2
phi_best = np.arctan((1 + sim_kappa) ** -0.25)
ratios = np.array([0.5, np.sin(2 * phi_best), 0.98, 1.2])
h = (ratios * h_break)[:, None]
dx, dt, n_steps, n_mark = 0.15, 0.009, 5000, 3900
grid = np.arange(0.0, 95.0, dx)
m = np.zeros((3, len(ratios), len(grid)))
m[0] = 1 / np.cosh(grid - 12.0)
m[2] = -np.tanh(grid - 12.0)


def cross(a, b):
    out = np.empty_like(a)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def rate(m):
    b = np.zeros_like(m)
    b[:, :, 2:-2] = (16 * (m[:, :, 3:-1] + m[:, :, 1:-3]) - 30 * m[:, :, 2:-2]
                     - m[:, :, 4:] - m[:, :, :-4]) / (12 * dx ** 2)
    b[1] -= sim_kappa * m[1]
    b[2] += m[2] + h
    p = cross(m, b)
    return -(p + sim_alpha * cross(m, p)) / (1 + sim_alpha ** 2)


lowest_m1 = np.full(len(ratios), np.inf)
for step in range(n_steps):
    if step == n_mark:
        position_mark = 0.5 * dx * m[2].sum(axis=1)
    k1 = rate(m)
    k2 = rate(m + 0.5 * dt * k1)
    k3 = rate(m + 0.5 * dt * k2)
    k4 = rate(m + dt * k3)
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    m /= np.sqrt((m ** 2).sum(axis=0))
    if step % 20 == 0:
        lowest_m1 = np.minimum(lowest_m1, m[0].sum(axis=1))
sim_speed = (0.5 * dx * m[2].sum(axis=1) - position_mark) / ((n_steps - n_mark) * dt)
sim_width = 0.5 * dx * (1 - m[2] ** 2).sum(axis=1)
sim_phi = np.arctan2(m[1].sum(axis=1), m[0].sum(axis=1))
phi_pred = 0.5 * np.arcsin(ratios[:3])
# reduced speed unit 2 gamma sqrt(A K)/Ms corresponds to gamma = 1/2 below
speed_pred = wall_speed(phi_pred, 1.0, 1.0, sim_kappa, 1.0, 0.5)
width_pred = wall_width(phi_pred, 1.0, 1.0, sim_kappa)
assert np.all(np.abs(sim_speed[:3] / speed_pred - 1) < 3e-3)
assert np.all(np.abs(sim_width[:3] / width_pred - 1) < 3e-3)
assert np.all(np.abs(sim_phi[:3] - phi_pred) < 0.01)
assert abs(sim_speed[1] / (np.sqrt(1 + sim_kappa) - 1) - 1) < 3e-3
assert sim_speed[1] > sim_speed[2] and sim_speed[1] > sim_speed[0]
assert np.all(lowest_m1[:3] > 0) and lowest_m1[3] < 0   # turning only above breakdown

# ---- 4. Worked example: narrow Permalloy track, rough typical values ----
gamma = const.physical_constants["electron gyromag. ratio"][0]
A, Ms, alpha, T = 13e-12, 8.0e5, 0.01, 300.0
track_w, track_t = 20e-9, 5e-9
dipole_scale = 0.5 * const.mu_0 * Ms ** 2


def demag_factors(k, width, thick):
    """Section-averaged factors (along, across, through) at wavevector k."""
    ky = np.geomspace(1e-6, 300.0, 6001) / width
    q = np.sqrt(np.atleast_1d(k)[:, None] ** 2 + ky ** 2)
    weight = width / np.pi * np.sinc(ky * width / (2 * np.pi)) ** 2 * ky
    film = -np.expm1(-q * thick) / (q * thick)
    through = trapezoid(weight * film, np.log(ky), axis=1)
    along = trapezoid(weight * (1 - film) * (1 - (ky / q) ** 2), np.log(ky), axis=1)
    return along, 1 - along - through, through


assert abs(demag_factors(0.0, 1e-8, 1e-8)[2][0] - 0.5) < 2e-4
n_across, n_through = (f[0] for f in demag_factors(0.0, track_w, track_t)[1:])
assert abs(n_across - demag_factors(0.0, track_t, track_w)[2][0]) < 5e-4
K = dipole_scale * n_across
Kp = dipole_scale * (n_through - n_across)
kappa = Kp / K
width_rest = np.sqrt(A / K)
v_max = top_speed(A, K, Kp, Ms, gamma)
phi_star = np.arctan((K / (K + Kp)) ** 0.25)
width_star = wall_width(phi_star, A, K, Kp)
B_break = alpha * Kp / Ms
B_star = alpha * v_max / (gamma * width_star)
assert abs(B_star / (B_break * np.sin(2 * phi_star)) - 1) < 1e-10
assert B_star < B_break < 2 * K / Ms
v_break = wall_speed(np.pi / 4, A, K, Kp, Ms, gamma)
v_frozen = gamma * Kp * width_rest / Ms

# ---- 5. Wall energy by quadrature: local check, then nonlocal magnetostatics ----
k_grid = np.geomspace(1e-5, 60.0, 240) / track_w


def wall_energy(width, phi, factors):
    along, across, through = factors
    charge = (np.pi * width / np.sinh(np.pi * k_grid * width / 2)) ** 2
    core = (np.pi * width / np.cosh(np.pi * k_grid * width / 2)) ** 2
    mix = across * np.cos(phi) ** 2 + through * np.sin(phi) ** 2
    dipolar = trapezoid((along * charge + mix * core) * k_grid, np.log(k_grid)) / np.pi
    return 2 * A / width + dipole_scale * dipolar


def relaxed_wall(phi, factors):
    fit = minimize_scalar(lambda nm: wall_energy(nm * 1e-9, phi, factors),
                          bounds=(3.0, 80.0), method="bounded",
                          options={"xatol": 1e-6})
    return fit.fun, fit.x * 1e-9


def energy_route(factors):
    """Steady speed, width and field from the slope of the relaxed wall energy."""
    angles, d = np.arange(0.30, 0.95, 0.01), 0.005
    slope = np.array([(relaxed_wall(p + d, factors)[0]
                       - relaxed_wall(p - d, factors)[0]) / (2 * d) for p in angles])
    widths = np.array([relaxed_wall(p, factors)[1] for p in angles])
    speeds = gamma * slope / (2 * Ms)
    return angles, speeds, widths, alpha * speeds / (gamma * widths)


local = (0.0, n_across, n_through)
angles, speeds, widths, fields = energy_route(local)
assert np.max(np.abs(speeds / wall_speed(angles, A, K, Kp, Ms, gamma) - 1)) < 5e-4
assert abs(speeds.max() / v_max - 1) < 5e-4
v_energy = speeds.max()

nonlocal_factors = demag_factors(k_grid, track_w, track_t)
angles, speeds, widths, fields = energy_route(nonlocal_factors)
i_top = int(np.argmax(speeds))
assert 0 < i_top < len(angles) - 1
assert fields[i_top] < fields.max()
width_rest_nl = relaxed_wall(0.0, nonlocal_factors)[1]

# ---- 6. Other neglected effects ----
section = track_w * track_t
stiffness = 4 * np.sqrt(A / K) * Kp
d = 0.02
curvature = 2 * (relaxed_wall(d, local)[0] - relaxed_wall(0.0, local)[0]) / d ** 2
assert abs(curvature / stiffness - 1) < 5e-3
tilt_rms = np.sqrt(const.k * T / (section * stiffness))


def wall_energy_per_thickness(width):
    return 4 * np.sqrt(A * dipole_scale * demag_factors(0.0, width, track_t)[1][0]) * width


widening, taper_length = 1e-9, 20e-9
rise = (wall_energy_per_thickness(track_w + widening / 2)
        - wall_energy_per_thickness(track_w - widening / 2))
B_taper = rise / taper_length / (2 * Ms * track_w)
exchange_length = np.sqrt(A / dipole_scale)

deg = 180 / np.pi
print(f"Equation residual, true width: {res_true:.1e} (reduced)")
print(f"Equation residual, frozen width: {res_frozen:.3f} (reduced)")
print(f"Simulation: Kp/K = {sim_kappa:.1f}, alpha = {sim_alpha:.2f}")
print("Speed unit 2 gamma sqrt(A K)/Ms, width unit sqrt(A/K)")
for i in range(3):
    print(f"B/B_W={ratios[i]:.4f}: v sim {sim_speed[i]:.4f}, formula {speed_pred[i]:.4f}")
    print(f"  width sim {sim_width[i]:.4f}, formula {width_pred[i]:.4f}")
    print(f"  tilt sim {sim_phi[i]*deg:.2f}, formula {phi_pred[i]*deg:.2f} deg")
print(f"B/B_W={ratios[3]:.4f}: wall turns, mean v in window {sim_speed[3]:.4f}")
print(f"gamma = {gamma:.5e} rad/(s T)")
print(f"A = {A*1e12:.1f} pJ/m, Ms = {Ms/1e3:.0f} kA/m, alpha = {alpha:.3f}")
print(f"Track width {track_w*1e9:.0f} nm, thickness {track_t*1e9:.0f} nm")
print(f"mu0 Ms^2/2 = {dipole_scale/1e3:.1f} kJ/m3")
print(f"Demag factor across {n_across:.4f}, through {n_through:.4f}")
print(f"K = {K/1e3:.1f} kJ/m3, Kp = {Kp/1e3:.1f} kJ/m3")
print(f"Kp/K = {kappa:.3f}")
print(f"Width at rest = {width_rest*1e9:.2f} nm")
print(f"Width at top speed = {width_star*1e9:.2f} nm")
print(f"Tilt at top speed = {phi_star*deg:.2f} deg")
print(f"Top speed v_max = {v_max:.1f} m/s")
print(f"Top speed from energy slope = {v_energy:.1f} m/s")
print(f"Field at top speed B* = {B_star*1e3:.3f} mT")
print(f"Breakdown field B_W = {B_break*1e3:.3f} mT")
print(f"B*/B_W = {B_star/B_break:.4f}")
print(f"Speed at breakdown = {v_break:.1f} m/s")
print(f"Frozen-width speed at breakdown = {v_frozen:.1f} m/s")
print(f"v_max / frozen-width speed = {v_max/v_frozen:.4f}")
small = top_speed(1.0, 1.0, 0.1, 1.0, 1.0) / 0.1
print(f"Same ratio for Kp/K = 0.1: {small:.4f}")
print(f"Domain stability limit 2K/Ms = {2*K/Ms*1e3:.0f} mT")
print(f"Nonlocal: top speed = {speeds[i_top]:.0f} m/s")
print(f"Nonlocal: change of top speed = {(speeds[i_top]/v_max-1)*100:.1f} %")
print(f"Nonlocal: tilt at top speed = {angles[i_top]*deg:.1f} deg")
print(f"Nonlocal: width at rest = {width_rest_nl*1e9:.1f} nm")
print(f"Nonlocal: width at top speed = {widths[i_top]*1e9:.1f} nm")
print(f"Nonlocal: field at top speed (coarse angle grid) = {fields[i_top]*1e3:.2f} mT")
print(f"Nonlocal: breakdown field = {fields.max()*1e3:.2f} mT")
print(f"Thermal rms tilt at rest, {T:.0f} K = {tilt_rms*deg:.1f} deg")
print(f"Local wall energy only: field to pass {widening*1e9:.0f} nm widening over "
      f"{taper_length*1e9:.0f} nm = {B_taper*1e3:.1f} mT")
print(f"Exchange length = {exchange_length*1e9:.2f} nm")
print(f"Track width / exchange length = {track_w/exchange_length:.1f}")
print("all good")
```

Running it gives:

```
Equation residual, true width: 5.1e-15 (reduced)
Equation residual, frozen width: 0.217 (reduced)
Simulation: Kp/K = 5.0, alpha = 0.25
Speed unit 2 gamma sqrt(A K)/Ms, width unit sqrt(A/K)
B/B_W=0.5000: v sim 1.0818, formula 1.0819
  width sim 0.8654, formula 0.8655
  tilt sim 15.00, formula 15.00 deg
B/B_W=0.9074: v sim 1.4492, formula 1.4495
  width sim 0.6388, formula 0.6389
  tilt sim 32.57, formula 32.58 deg
B/B_W=0.9800: v sim 1.4135, formula 1.4139
  width sim 0.5770, formula 0.5771
  tilt sim 39.25, formula 39.26 deg
B/B_W=1.2000: wall turns, mean v in window 1.0160
gamma = 1.76086e+11 rad/(s T)
A = 13.0 pJ/m, Ms = 800 kA/m, alpha = 0.010
Track width 20 nm, thickness 5 nm
mu0 Ms^2/2 = 402.1 kJ/m3
Demag factor across 0.2301, through 0.7699
K = 92.5 kJ/m3, Kp = 217.1 kJ/m3
Kp/K = 2.346
Width at rest = 11.85 nm
Width at top speed = 8.76 nm
Tilt at top speed = 36.48 deg
Top speed v_max = 400.3 m/s
Top speed from energy slope = 400.3 m/s
Field at top speed B* = 2.594 mT
Breakdown field B_W = 2.713 mT
B*/B_W = 0.9561
Speed at breakdown = 384.2 m/s
Frozen-width speed at breakdown = 566.3 m/s
v_max / frozen-width speed = 0.7069
Same ratio for Kp/K = 0.1: 0.9762
Domain stability limit 2K/Ms = 231 mT
Nonlocal: top speed = 435 m/s
Nonlocal: change of top speed = 8.7 %
Nonlocal: tilt at top speed = 35.5 deg
Nonlocal: width at rest = 13.6 nm
Nonlocal: width at top speed = 9.9 nm
Nonlocal: field at top speed (coarse angle grid) = 2.51 mT
Nonlocal: breakdown field = 2.64 mT
Thermal rms tilt at rest, 300 K = 3.6 deg
Local wall energy only: field to pass 1 nm widening over 20 nm = 4.6 mT
Exchange length = 5.69 nm
Track width / exchange length = 3.5
all good
```
